**Electroreflectance of a depleted electrode with free and pinned band bending**

The program tests $S=\gamma S_0$, where $S$ is the relative reflectance change per volt of electrode potential, $\gamma$ is the share of the modulation that reaches the depletion layer, and $S_0$ is the bias-independent low-field signal. It asserts agreement between the field-dependent absorption from a time integral and from Airy wave functions, and checks the surface field by integrating Poisson's equation. It compares the depth factor with quadrature and the low-frequency $\gamma$ with differences of the nonlinear charge balance. Layered reflectance calculations with the full field integral must agree with $\gamma S_0$ within 8%, and within 2% once depth and first field corrections are included. For the rough n-GaAs parameters, the signal without surface states, probed at the photon energy where it is largest, varies by 0.7% between 0.2 and 0.9 V. With $5\times10^{13}\ \mathrm{cm^{-2}}$ responsive states, modelled as a smooth sheet of charge, it falls to 0.11 of $S_0$ and recovers after the states are emptied. For surface electrons assumed to stay in equilibrium with the bulk, time integration of capture and emission reproduces the frequency dependence, with $|\gamma|$ rising from 0.114 at 10 Hz to 0.998 at 100 kHz.

## Program and output

```python
"""Low-field electroreflectance of a depleted n-type electrode.
Result under test: S = (dR/R)/dV = gamma * (2 e N / eps_s) * Re(M),
gamma = C_H / (C_H + C_sc + C_ss/(1 + i w tau)).
N doping, eps_s static permittivity, M optical response to squared field,
C_H, C_sc, C_ss Helmholtz, space-charge and surface-state capacitances,
w modulation frequency, tau exchange time of the surface states.
phi is band bending (V), V electrode potential from flat band with full states.
SI units inside, except energies in eV. Material inputs are rough typical values.
"""
import math
import cmath
import numpy as np
from scipy import constants as const
from scipy.integrate import odeint, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import airy

e, hbar, me = const.e, const.hbar, const.m_e
temperature = 298.0
vt = const.k * temperature / e
eps_s = 12.9 * const.epsilon_0
doping = 2e21
c_helm = 0.10
n_states = 5e17
level_depth = 0.50
cross_section = 1e-18
m_electron, m_hole, gap = 0.067, 0.50, 1.42
e1_energy, broad, strength = 2.90, 0.060, 3.0
mu_transverse = 0.055
n_water, n_semi = 1.34, 4.6 + 2.0j

# Band statistics and electron exchange with the surface level
def band_density(mass):
    return 2 * (mass * me * const.k * temperature / (2 * math.pi * hbar**2))**1.5

nc, nv = band_density(m_electron), band_density(m_hole)
v_thermal = math.sqrt(8 * const.k * temperature / (math.pi * m_electron * me))
capture = cross_section * v_thermal
n_one = nc * math.exp(-level_depth / vt)
phi_half = vt * math.log(doping / n_one)
slope = 2 * e * doping / eps_s

def field_squared(phi):
    return slope * (phi - vt + vt * np.exp(-phi / vt))

def field(phi):
    return math.sqrt(max(slope * (phi - vt + vt * math.exp(-phi / vt)), 0.0))

# Surface field against direct integration of Poisson's equation from the bulk
debye = math.sqrt(eps_s * vt / (e * doping))
seed = 1e-5
def poisson(x, y):
    return [y[1], e * doping / eps_s * (1 - math.exp(-y[0] / vt))]
def reached(x, y):
    return y[0] - 0.6
reached.terminal = True
sol = solve_ivp(poisson, [0, 100 * debye], [seed, seed / debye],
                events=reached, rtol=1e-10, atol=[1e-12, 1e-5])
assert len(sol.y_events[0]) == 1
assert abs(sol.y_events[0][0][1] / field(0.6) - 1) < 1e-5

# Time integral for a two-dimensional critical point in a uniform field;
# detuning in units of the broadening, g = G / broadening^3
nodes, weights = np.polynomial.legendre.leggauss(12)
edges = np.linspace(0, 45, 201)
half = (edges[1] - edges[0]) / 2
u = (edges[:-1, None] + half * (nodes + 1)).ravel()
wu = np.tile(half * weights, 200)

def field_integral(detuning, g):
    g = np.atleast_1d(g)
    kernel = wu / u * np.exp(1j * u * (detuning + 1j))
    return np.array([np.sum(kernel * np.expm1(-1j * gi * u**3 / 3)) for gi in g])

# Same absorption from Airy wave functions of the pair in the field,
# summed over transverse motion and broadened by a Lorentzian
d_energy, d_t, top, detune_test = 0.05, 0.01, 60.0, 0.5
energy = np.arange(-12, top + d_energy / 2, d_energy)
t = np.arange(0, 8.7, d_t)
ai_sq = airy(t[None, :]**2 - energy[:, None])[0]**2
density = 4 * d_t * (ai_sq.sum(axis=1) - ai_sq[:, 0] / 2)
lorentz = 1 / (math.pi * ((energy - detune_test)**2 + 1))
product = density * lorentz
airy_abs = d_energy * (product.sum() - (product[0] + product[-1]) / 2)
airy_abs += 0.5 - math.atan(top - detune_test) / math.pi
airy_change = airy_abs - (0.5 + math.atan(detune_test) / math.pi)
time_change = field_integral(detune_test, 0.25)[0].imag / math.pi
assert abs(airy_change - time_change) < 2e-4
assert abs(time_change) > 2e-3

# Low-field law and its first correction
xi_test = 0.3 + 1j
g_test = 1e-4
first = -2 * g_test / (3 * xi_test**3)
full = field_integral(0.3, g_test)[0]
correction = full / first - 1
assert abs(correction / (-10 * g_test / xi_test**3) - 1) < 0.02

# Field along [001], critical-point axes along the <111> directions
axes = np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / math.sqrt(3)
sin_sq = 1 - axes[:, 2]**2
assert np.ptp(sin_sq) < 1e-12
mu_field = mu_transverse / sin_sq[0]
g_per_f2 = hbar**2 / (8 * mu_field * me * e) / broad**3

# Probe energy at the largest low-field signal
optical = 2 * n_water / (n_semi * (n_semi**2 - n_water**2))
detunings = np.linspace(-1.5, 1.5, 3001)
shape = (optical * (-2 * strength / 3) / (detunings + 1j)**3).real
detune = detunings[np.argmax(abs(shape))]
xi = detune + 1j
response = optical * (-2 * strength / 3) * g_per_f2 / xi**3
signal0 = slope * response.real
probe = e1_energy + detune * broad
k0 = probe * e / (hbar * const.c)
q = -2j * k0 * n_semi

# Depth factor against quadrature, for strongly and weakly absorbed light
def width(phi):
    return math.sqrt(2 * eps_s * (phi - vt) / (e * doping))

def depth_factor(qv, w):
    return 1 - (1 - cmath.exp(-qv * w)) / (qv * w)

def weighted_square(qv, w):
    z_edges = np.linspace(0, w, 201)
    hz = w / 400
    z = (z_edges[:-1, None] + hz * (nodes + 1)).ravel()
    wz = np.tile(hz * weights, 200)
    return np.sum(wz * qv * np.exp(-qv * z) * (w - z)**2)

q_gap = -2j * gap * e / (hbar * const.c) * (3.6 + 0.06j)
for q_case in (q, q_gap):
    w0 = width(0.3)
    dw = 1e-4 * w0
    rise = weighted_square(q_case, w0 + dw) - weighted_square(q_case, w0 - dw)
    potential_rise = ((w0 + dw)**2 - (w0 - dw)**2) / 2
    assert abs(rise / potential_rise / 2 - depth_factor(q_case, w0)) < 1e-5

# Full reflectance: actual field profile, full field integral, many thin layers
f2_grid = np.linspace(0, field_squared(1.05), 60)
deps_spline = CubicSpline(f2_grid, strength * field_integral(detune, g_per_f2 * f2_grid))
layer = 0.25e-9
mid = (np.arange(1200) + 0.5) * layer

def reflectance(phi):
    psi = odeint(lambda p, z: -field(p[0]), phi, np.r_[0, mid],
                 rtol=1e-11, atol=1e-13)[1:, 0]
    index = np.sqrt(n_semi**2 + deps_spline(field_squared(psi)))
    tangent = np.tan(k0 * index * layer)
    y = n_semi
    for n, tn in zip(index[::-1].tolist(), tangent[::-1].tolist()):
        y = n * (y - 1j * n * tn) / (n - 1j * y * tn)
    return abs((n_water - y) / (n_water + y))**2

# Electrostatics of the interface
def filling(phi):
    return 1 / (1 + n_one / doping * math.exp(phi / vt))

def band_bending(v, states):
    def balance(phi):
        charge = eps_s * field(phi) + e * states * (1 - filling(phi))
        return phi + charge / c_helm - v
    return brentq(balance, 0.0, v, xtol=1e-14, rtol=1e-14)

def capacitances(phi, states):
    c_sc = eps_s * slope * (1 - math.exp(-phi / vt)) / (2 * field(phi))
    f = filling(phi)
    return c_sc, e * states * f * (1 - f) / vt

def gain(phi, states, freq=0.0):
    c_sc, c_ss = capacitances(phi, states)
    tau = 1 / (capture * (doping * math.exp(-phi / vt) + n_one))
    return c_helm / (c_helm + c_sc + c_ss / (1 + 2j * math.pi * freq * tau))

dv = 0.002
def measure(v, states):
    phi = band_bending(v, states)
    up, down = band_bending(v + dv, states), band_bending(v - dv, states)
    r_up, r_down = reflectance(up), reflectance(down)
    s = 2 * (r_up - r_down) / (r_up + r_down) / (2 * dv)
    gamma = gain(phi, states).real
    assert abs((up - down) / (2 * dv) / gamma - 1) < 0.005
    refined = depth_factor(q, width(phi)) - 20 * g_per_f2 * field_squared(phi) / xi**3
    predicted = gamma * slope * (response * refined).real
    assert abs(s / predicted - 1) < 0.02
    assert abs(s / (gamma * signal0) - 1) < 0.08
    return phi, gamma, s

clean_v = [0.2, 0.3, 0.5, 0.7, 0.9]
clean = [measure(v, 0.0) for v in clean_v]
clean_s = np.array([row[2] for row in clean])
spread = np.ptp(clean_s) / abs(clean_s.mean())
assert spread < 0.10
pinned_v = [0.2, 0.5, 0.75, 1.0, 1.4, 1.6]
pinned = [measure(v, n_states) for v in pinned_v]
assert min(row[2] / signal0 for row in pinned) < 0.15
assert pinned[-1][2] / signal0 > 0.9

# Frequency response against time integration of capture and emission;
# both assume that surface electrons stay in equilibrium with the bulk
v_half = phi_half + (eps_s * field(phi_half) + e * n_states / 2) / c_helm

def simulated_gain(freq):
    per_cycle = max(60, math.ceil(1 / (freq * 2e-5)))
    cycles = max(2, math.ceil(freq * 2.6e-3))
    dt, amp, omega = 1 / (freq * per_cycle), 1e-3, 2 * math.pi * freq
    def bending(time, f):
        v = v_half + amp * math.cos(omega * time)
        phi = phi_half
        for _ in range(4):
            phi = v - (eps_s * field(phi) + e * n_states * (1 - f)) / c_helm
        return phi
    def rate(time, f):
        ns = doping * math.exp(-bending(time, f) / vt)
        return capture * (ns * (1 - f) - n_one * f)
    f, total = 0.5, 0j
    for step in range(per_cycle * cycles):
        time = step * dt
        if step >= per_cycle * (cycles - 1):
            total += (bending(time, f) - phi_half) * cmath.exp(-1j * omega * time)
        k1 = rate(time, f)
        k2 = rate(time + dt / 2, f + dt * k1 / 2)
        k3 = rate(time + dt / 2, f + dt * k2 / 2)
        k4 = rate(time + dt, f + dt * k3)
        f += dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return 2 * total / (per_cycle * amp)

frequencies = [10.0, 1e3, 1e5]
dynamic = []
for freq in frequencies:
    predicted = gain(phi_half, n_states, freq)
    simulated = simulated_gain(freq)
    assert abs(simulated - predicted) < 0.003
    dynamic.append((freq, predicted, simulated))
assert abs(dynamic[0][1]) < 0.15 and abs(dynamic[-1][1]) > 0.99

# Heavy doping takes the same critical point out of the low-field regime
heavy = 2e23
def heavy_ratio(phi):
    g = g_per_f2 * 2 * e * heavy / eps_s * (phi - vt)
    pair = field_integral(detune, [g * 1.001, g * 0.999])
    change = strength * (pair[0] - pair[1]) / (0.002 * g) * g_per_f2
    return (optical * change).real / response.real
heavy_low, heavy_high = heavy_ratio(0.3), heavy_ratio(0.9)
assert heavy_high < 0.7 and abs(heavy_low - heavy_high) > 0.1

# Sizes of neglected effects at the largest band bending of the example
phi_max = max(row[0] for row in clean + pinned)
f_max = field(phi_max)
fermi_depth = vt * math.log(nc / doping)
holes = nv * math.exp(-(gap - fermi_depth - phi_max) / vt) / doping
tunnel = 4 * math.sqrt(2 * 0.06 * me) * (gap * e)**1.5 / (3 * hbar * e * f_max)
pair_length = math.sqrt(hbar**2 / (2 * mu_field * me * broad * e))
light = 1e16 / (0.5 * n_states * capture * n_one)
c_sc_half, c_ss_half = capacitances(phi_half, n_states)
tau_half = 1 / (2 * capture * n_one)
assert holes < 0.02 and tunnel > 50 and light < 0.01

print(f"Inputs: T {temperature:.0f} K, N {doping/1e6:.1e} cm^-3, eps_r {eps_s/const.epsilon_0:.1f}")
print(f"C_H {c_helm*100:.1f} uF/cm2, N_ss {n_states/1e4:.1e} cm^-2, depth {level_depth:.2f} eV")
print(f"E1 {e1_energy:.2f} eV, broadening {broad*1000:.0f} meV, strength B {strength:.1f}")
print(f"Index: water {n_water:.2f}, GaAs {n_semi.real:.1f} + {n_semi.imag:.1f} i")
print(f"Mass: transverse {mu_transverse:.3f}, along field {mu_field:.4f} m_e")
print(f"Capture cross section {cross_section*1e4:.1e} cm2, speed {v_thermal*100:.2e} cm/s")
print(f"Thermal voltage {vt*1000:.2f} mV, bulk Ec-EF {fermi_depth:.3f} eV")
print(f"Probe energy {probe:.4f} eV, optical depth 1/Re(q) {1e9/q.real:.1f} nm")
print(f"dFs^2/dphi {slope*1e-10:.3f} (kV/cm)^2 per V")
print(f"Low-field signal S0 {signal0:.4e} per V; for 20 mV {signal0*0.02:.3e}")
print(f"Airy check: absorption change {airy_change:.6f}, integral {time_change:.6f} of step")
print("No surface states: V (V), phi (V), Fs (kV/cm), W (nm), gamma, S/S0")
for v, (phi, gamma, s) in zip(clean_v, clean):
    print(f"  {v:.2f} {phi:.4f} {field(phi)/1e5:.2f} {width(phi)*1e9:.0f} {gamma:.4f} {s/signal0:.4f}")
print(f"Spread of clean signal {spread*100:.2f} percent")
print("With surface states: V (V), phi (V), Fs (kV/cm), filling, gamma, S/S0")
for v, (phi, gamma, s) in zip(pinned_v, pinned):
    print(f"  {v:.2f} {phi:.4f} {field(phi)/1e5:.2f} {filling(phi):.4f} {gamma:.4f} {s/signal0:.4f}")
print(f"Half filling: V {v_half:.4f} V, phi {phi_half:.4f} V")
print(f"Helmholtz drop from emptying all states e*N_ss/C_H {e*n_states/c_helm:.3f} V")
print(f"At half filling C_sc {c_sc_half*100:.5f}, C_ss {c_ss_half*100:.2f} uF/cm2")
print(f"Exchange time for unlimited electron supply {tau_half*1000:.3f} ms, corner {1/(2*math.pi*tau_half):.1f} Hz")
print("Frequency (Hz), |gamma| formula, |gamma| simulated, Re gamma, w*R*C (R 10 ohm cm2)")
for freq, formula, simulated in dynamic:
    c_branch = c_sc_half + c_ss_half / (1 + 2j * math.pi * freq * tau_half)
    rc = abs(2 * math.pi * freq * 1e-3 / (1 / c_helm + 1 / c_branch))
    print(f"  {freq:.0f} {abs(formula):.4f} {abs(simulated):.4f} {formula.real:.4f} {rc:.4f}")
print(f"Heavy doping {heavy/1e6:.0e} cm^-3: slope/low-field {heavy_low:.3f} at 0.3 V, {heavy_high:.3f} at 0.9 V")
g_max = g_per_f2 * field_squared(phi_max)
print(f"Largest phi {phi_max:.3f} V, hbar*Omega {broad*1000*g_max**(1/3):.2f} meV")
print(f"Size of field correction |20G/x^3| {abs(20*g_max/xi**3):.4f}")
print(f"Depth correction |D-1| at 0.3 V: E1 {abs(depth_factor(q,width(0.3))-1):.4f}, gap light {abs(depth_factor(q_gap,width(0.3))-1):.4f}")
print(f"Surface holes/doping {holes:.2e}, doping/Nc {doping/nc:.2e}")
print(f"Field/rough breakdown field (400 kV/cm) {f_max/4e7:.3f}, tunnelling exponent {tunnel:.0f}")
print(f"Pair length {pair_length*1e9:.2f} nm, ratio to W at 0.3 V {pair_length/width(0.3):.4f}")
print(f"Isotropic mass would raise S0 by factor {mu_field/mu_transverse:.3f}")
print(f"Probe light 1e12 /cm2/s: hole flux/electron exchange at half filling {light:.2e}")
print("all good")
```

Printed output:

```
Inputs: T 298 K, N 2.0e+15 cm^-3, eps_r 12.9
C_H 10.0 uF/cm2, N_ss 5.0e+13 cm^-2, depth 0.50 eV
E1 2.90 eV, broadening 60 meV, strength B 3.0
Index: water 1.34, GaAs 4.6 + 2.0 i
Mass: transverse 0.055, along field 0.0825 m_e
Capture cross section 1.0e-14 cm2, speed 4.14e+07 cm/s
Thermal voltage 25.68 mV, bulk Ec-EF 0.138 eV
Probe energy 2.8957 eV, optical depth 1/Re(q) 17.0 nm
dFs^2/dphi 561.089 (kV/cm)^2 per V
Low-field signal S0 -1.3233e-04 per V; for 20 mV -2.647e-06
Airy check: absorption change -0.030469, integral -0.030470 of step
No surface states: V (V), phi (V), Fs (kV/cm), W (nm), gamma, S/S0
  0.20 0.1989 9.86 351 0.9968 0.9877
  0.30 0.2986 12.37 441 0.9974 0.9888
  0.50 0.4981 16.28 580 0.9980 0.9876
  0.70 0.6978 19.42 692 0.9984 0.9851
  0.90 0.8975 22.12 788 0.9986 0.9819
Spread of clean signal 0.70 percent
With surface states: V (V), phi (V), Fs (kV/cm), filling, gamma, S/S0
  0.20 0.1976 9.82 0.9983 0.9482 0.9395
  0.50 0.3284 13.03 0.7876 0.1608 0.1593
  0.75 0.3604 13.70 0.5156 0.1137 0.1127
  1.00 0.3913 14.32 0.2422 0.1486 0.1472
  1.40 0.5970 17.90 0.0001 0.9949 0.9832
  1.60 0.7965 20.80 0.0000 0.9985 0.9836
Half filling: V 0.7641 V, phi 0.3620 V
Helmholtz drop from emptying all states e*N_ss/C_H 0.801 V
At half filling C_sc 0.02333, C_ss 77.99 uF/cm2
Exchange time for unlimited electron supply 0.800 ms, corner 198.8 Hz
Frequency (Hz), |gamma| formula, |gamma| simulated, Re gamma, w*R*C (R 10 ohm cm2)
  10 0.1138 0.1138 0.1136 0.0056
  1000 0.5055 0.5056 0.3320 0.4833
  100000 0.9975 0.9975 0.9974 0.9832
Heavy doping 2e+17 cm^-3: slope/low-field 0.558 at 0.3 V, 0.305 at 0.9 V
Largest phi 0.897 V, hbar*Omega 8.27 meV
Size of field correction |20G/x^3| 0.0519
Depth correction |D-1| at 0.3 V: E1 0.0154, gap light 0.0661
Surface holes/doping 1.38e-03, doping/Nc 4.64e-03
Field/rough breakdown field (400 kV/cm) 0.055, tunnelling exponent 1280
Pair length 2.77 nm, ratio to W at 0.3 V 0.0063
Isotropic mass would raise S0 by factor 1.500
Probe light 1e12 /cm2/s: hole flux/electron exchange at half filling 6.40e-05
all good
```
